Fano Profiles and Resonant 3d Photoemission at the 3p–3d Excitation

**1. Definitions and conventions**

Hartree atomic units are used, with electronvolts and megabarns for the main results. The ground state g has the configuration 3p⁶3dⁿ, with 1 ≤ n ≤ 9, and its energy is set to zero. After absorption from g, the total energy E therefore equals the photon energy ω.

Two kinds of state can be reached:

φ = 3p⁵3dⁿ⁺¹, a discrete state of energy E_φ,

ψ_kE = 3p⁶3dⁿ⁻¹ εl, an ion plus a free electron, of total energy E.

The label k names the channel: the state of the ion and the angular momentum l of the electron. Continuum states are normalized per unit energy,

⟨ψ_kE|ψ_jE′⟩ = δ_kj δ(E−E′),

and are orthogonal to φ. Coupling between different continua is neglected. T is the dipole operator along the light polarization. The matrix elements are

V_k(E) = ⟨ψ_kE|H|φ⟩, d_k(E) = ⟨ψ_kE|T|g⟩, d_φ = ⟨φ|T|g⟩.

With standing-wave continuum functions and no magnetic field they can all be chosen real. The physical outgoing wave in channel k then carries an extra phase factor, which drops out of yields summed over channels and integrated over angles. Without an argument, V_k and d_k are taken at the energy E.

There are two routes to the same final state. The photon can eject a 3d electron directly, with amplitude d_k. Or it can lift a 3p electron into 3d; then one 3d electron fills the 3p hole and another leaves. This decay is called super-Coster–Kronig because the hole and both active electrons belong to the shell n = 3. Since the final states are identical, the amplitudes must be added before squaring. Energy conservation also gives both routes the same kinetic energy, ω − I, where I is the ionization energy to the chosen state of 3dⁿ⁻¹.

**2. The coupling is a Coulomb integral**

Take single determinants built from one fixed set of orbitals. Let p be the 3p orbital, b an occupied 3d orbital, a an empty 3d orbital and k the outgoing orbital. Leaving out the spectator electrons, g = c†_p c†_b|0⟩. Then

φ = c†_a c_p g = c†_a c†_b|0⟩,

ψ = c†_k c_b g = −c†_k c†_p|0⟩.

The minus sign comes from moving c_b past c†_p. The two determinants differ in two orbitals, so one-electron operators cannot connect them. Only the electron repulsion remains. Write

⟨ij|lm⟩ = ∫∫ i*(1) j*(2) (1/r₁₂) l(1) m(2).

The repulsion between c†_a c†_b|0⟩ and c†_k c†_p|0⟩ is ⟨kp|ab⟩ − ⟨kp|ba⟩. With the minus sign of ψ,

V = ⟨kp|ba⟩ − ⟨kp|ab⟩.

For coupled multiplet states, V_k is a linear combination of such elements. The rest of the derivation needs only its value.

**3. One channel: the final state**

Drop the index k. Expand the eigenstate of H at energy E as

Ψ_E = a φ + ∫ b(E′) ψ_E′ dE′.

Projecting (H − E)Ψ_E = 0 on φ and on ψ_E′ gives

(E − E_φ) a = ∫ V(E′) b(E′) dE′,

(E − E′) b(E′) = V(E′) a.

Dividing the second equation by E − E′ leaves two things open: a multiple of δ(E−E′), and the treatment of the pole. The detector settles both. It registers an electron at late times, so a wave packet of the states Ψ_E must turn into the same packet of the states ψ_E as t → +∞. The choice that does this is

b(E′) = δ(E−E′) + V(E′) a/(E − E′ − i0).

To verify it, use

1/(E − E′ − i0) = i ∫₀^∞ exp[−i(E − E′ − i0)s] ds.

In a packet with weight f(E), the second term of b then contains ∫ f(E) a(E) exp[−iE(t+s)] dE with s ≥ 0. For smooth f and a this integral oscillates away as t → +∞. Only the δ term survives, and its unit coefficient gives Ψ_E the normalization of ψ_E, because time evolution preserves overlaps.

Insert b into the first projected equation and use 1/(x − i0) = P(1/x) + iπδ(x), where P denotes the principal value:

(E − E_φ) a = V + a [F + iπV²], F(E) = P∫ V(E′)²/(E−E′) dE′.

With Γ = 2πV²,

a = V/(E − E_φ − F − iΓ/2).

F shifts the resonance, and Γ is its full width at half maximum when F and V are constant across it.

**4. One channel: the profile**

The ionization amplitude is M = ⟨Ψ_E|T|g⟩. The coefficients on the left are complex conjugated, which turns −i0 into +i0:

M = d + a* [d_φ + ∫ V(E′)d(E′)/(E − E′ + i0) dE′].

Now 1/(x + i0) = P(1/x) − iπδ(x), so the bracket is D − iπVd, with

D = d_φ + P∫ V(E′)d(E′)/(E−E′) dE′.

D is the dipole amplitude of the discrete state dressed by its admixture of continuum. Define

ε = (E − E_φ − F)/(Γ/2), q = D/(πVd).

Then a* = V/[(Γ/2)(ε + i)], and Γ/2 = πV². Hence

M = d + V·πVd(q − i)/[πV²(ε + i)]

= d [1 + (q − i)/(ε + i)]

= d (q + ε)/(ε + i).

Squaring gives the Fano profile:

|M|²/d² = (q + ε)²/(1 + ε²).

*Limits.* Far from resonance the ratio tends to 1, which is direct emission. At ε = 0 the term −i/(ε+i) equals −1 and removes the direct amplitude, leaving M = −iqd. If the direct amplitude vanishes at all energies, D = d_φ and

|M|² = d_φ² (Γ/2π)/[(E−E_φ−F)² + Γ²/4],

a Lorentzian whose area is d_φ² when F and Γ are constant.

*Extrema.* The derivative of the profile is 2(q+ε)(1−qε)/(1+ε²)². For q ≠ 0 the profile is therefore zero at ε = −q, where the two routes cancel, and has its maximum 1 + q² at ε = 1/q. For q > 0 the dip lies below the resonance and the peak above it.

**5. From amplitude to cross section**

Let a weak field F₀ cos ωt act on the atom. The part of it that absorbs a photon has amplitude F₀/2, so the golden rule gives the rate 2π(F₀/2)²|M|². The intensity is F₀²/(8πα), where α is the fine-structure constant and the speed of light is 1/α. The cross section is the absorbed power divided by the intensity:

σ = ω · 2π(F₀²/4)|M|² · 8πα/F₀² = 4π²αω|M|².

With several channels, |M|² is replaced by a sum. Ratios at the same ω do not contain the prefactor.

**6. Several channels**

A real 3d shell emits into more than one channel, and φ may also decay by other routes. Let the first group of channels be 3d emission. The second group is competing decay, for which the direct dipole amplitude is taken as zero.

For a final state detected in channel j, the steps of section 3 give

b_k(E′) = δ_kj δ(E−E′) + V_k(E′) a/(E−E′−i0),

a = V_j/(E − E_φ − F − iΓ/2).

F and Γ now contain all channels:

Γ = 2πv², v² = Σ_k V_k², F = P∫ Σ_k V_k(E′)²/(E−E′) dE′.

Projection on T|g⟩ gives

M_j = d_j + V_j (D − iπW)/(E − E_φ − F + iΓ/2), W = Σ_k V_k d_k,

where D contains the sum Σ_k V_k(E′)d_k(E′) under its integral. For W ≠ 0 set q = D/(πW). Since Γ/2 = πv²,

M_j = d_j + V_j (W/v²)(q − i)/(ε + i).

The resonance adds amplitude along one direction in channel space, that of the vector V_j. Let v₃² be the sum of V_k² over the 3d channels and d₀² the sum of d_k². Project the 3d amplitudes on the unit vector V_k/v₃. The direct part is d₁ = W/v₃. The resonant part is v₃(W/v²)(q−i)/(ε+i), which equals d₁(v₃²/v²)(q−i)/(ε+i). With

β = v₃²/v², η = d₁²/d₀²,

the amplitude along V is

d₁ [1 + β(q − i)/(ε + i)].

The 3d emission orthogonal to V stays direct, with strength d₀² − d₁² = (1−η)d₀². A rotation among channels leaves the summed yield unchanged. Since |ε + i + β(q−i)|² = (ε+βq)² + (1−β)², the 3d photoemission relative to direct 3d emission is

s_3d = η [(ε + βq)² + (1 − β)²]/(1 + ε²) + 1 − η.

In the competing channels d_j = 0. Their summed yield is

(v² − v₃²)(W²/v⁴)(1+q²)/(1+ε²).

Here (v² − v₃²)/v² = 1−β and W²/v² = βd₁². Dividing by d₀²,

s_other = ηβ(1−β)(1+q²)/(1+ε²).

Absorption is the sum. Collecting the terms that multiply η/(1+ε²):

(ε+βq)² + (1−β)² + β(1−β)(1+q²)

= ε² + 2βqε + βq² + 1 − β

= β(q+ε)² + (1−β)(1+ε²).

Therefore, with ρ² = ηβ,

s_abs = ρ²(q+ε)²/(1+ε²) + 1 − ρ².

*Limits.* For β = η = 1, s_3d and s_abs both become the pure Fano profile and s_other vanishes. For β < 1 they differ: absorption keeps the Fano form with the same q on a constant background, whereas the 3d line has its resonant amplitude reduced by β, so that for q ≠ 0 its minimum no longer lies at ε = −q (section 7). If W = 0, q is undefined and one returns to M_j. The cross terms in the 3d sum are then proportional to W and vanish, so the summed 3d yield is a constant plus a Lorentzian.

These sums require that all 3d channels are collected, over all emission angles. If a single ionic state or a single direction is observed, the separate M_j are needed, and for a single direction also the phases of the outgoing waves.

**7. Where the enhancement comes from**

Expand the bracketed fraction in s_3d:

1 + β²(1+q²)/(1+ε²) + 2β(qε − 1)/(1+ε²).

The three terms are direct emission, the square of the resonant amplitude, and the interference of the two. The resonant amplitude contains D − iπW and so includes population of φ through the continuum. The second term is therefore not the yield that the 3p → 3d excitation would give with all d_k = 0. The first two are even in ε. The asymmetry comes from the interference term 2βqε/(1+ε²).

To find the extrema, write the fraction as 1 + (A + Bε)/(1+ε²), with

A = β²q² − 2β + β², B = 2βq, R = √(A² + B²).

Setting the derivative to zero gives B(1+ε²) = 2ε(A+Bε), that is Bε² + 2Aε − B = 0. For B ≠ 0,

ε = (−A ± R)/B.

At these points (A+Bε)/(1+ε²) = B/(2ε) = B²/[2(−A±R)]. Because B² = (R−A)(R+A), the extreme values of the fraction are

1 + (A ± R)/2,

with the upper sign for the maximum.

*Limit.* β = 1 gives A = q²−1, B = 2q and R = q²+1, and the results of section 4 return.

At fixed q ≠ 0, competing decay lowers the maximum. With u = β(1+q²) − 2 one has A + R = β[u + √(u² + 4q²)]. Both factors are positive and grow with β, so the largest value is reached at β = 1. Direct 3d emission that does not couple to φ dilutes the enhancement further, through η.

**8. A worked case**

The parameters are round model values and stand for no particular material. The discrete state lies at E_φ = 1.8 Ha, and the continua open at 0.3 Ha. There are two 3d channels, εf and εp, and one competing channel:

V = (0.08, 0.02, 0.03) Ha^(1/2),

d = (0.40, −0.10, 0) e a₀ Ha^(−1/2),

d_φ = 0.20 e a₀.

All V_k and d_k are multiplied by one smooth function of energy, (x e^(1−x))⁶ with x = (E − 0.3 Ha)/(1.5 Ha). It equals 1 at 1.8 Ha, so the listed values hold at resonance.

The width follows from v² = 0.0064 + 0.0004 + 0.0009 = 0.0077 Ha:

Γ = 2π × 0.0077 = 0.0484 Ha = 1.32 eV.

The shift is F = −0.0019 Ha, which puts the resonance at E_r = 1.798 Ha = 48.9 eV. Next,

W = 0.08×0.40 − 0.02×0.10 = 0.030 e a₀,

q = 0.1924/(π × 0.030) = 2.04.

Of this, d_φ alone contributes 2.12 and the continuum part of D contributes −0.08. The two shares are

β = 0.0068/0.0077 = 0.883,

η = W²/(v₃²d₀²) = 0.0009/(0.0068 × 0.17) = 0.779,

so ρ² = 0.688. These give A = 2.265, B = 3.606 and R = 4.258. With the parameters held at their values at resonance, the maximum of the 3d line is

s_3d = 0.779 × [1 + (2.265 + 4.258)/2] + 0.221 = 3.54,

at ε = (4.258 − 2.265)/3.606 = 0.55, or ω = 1.811 Ha = 49.3 eV. The minimum is 0.22 at ε = −1.81, or ω = 1.754 Ha = 47.7 eV.

The pure Fano profile with the same q would reach 5.17. Competing decay lowers this to 1 + 6.523/2 = 4.26, and the non-interacting 3d emission lowers it to 3.54. The minimum is almost entirely that non-interacting part, 1 − η = 0.22.

Some values, with direct 3d emission equal to 1:

ε = −4: 3d 0.44, other 0.02, absorption 0.47
ε = −2: 3d 0.23, other 0.08, absorption 0.31
ε = 0: 3d 2.76, other 0.42, absorption 3.18
ε = 1: 3d 3.29, other 0.21, absorption 3.49
ε = 4: 3d 1.76, other 0.02, absorption 1.79

With constant parameters the competing yield is symmetric about ε = 0, because it has no direct amplitude to interfere with. The 3d yield is not.

**9. How constant are the parameters?**

The formulas hold at each energy with F, Γ, D and W taken at that energy. Drawing one curve with fixed q and Γ is a further approximation. Near E_r,

E − E_φ − F(E) ≈ (E − E_r)[1 − F′(E_r)],

and the usual form ε ≈ (E−E_r)/(Γ/2) also drops F′. If V_k and d_φ are multiplied by a common factor λ, then Γ and F scale as λ², while D and W scale as λ. At a given energy q does not change, but the resonance samples a range of energies narrower by λ². The error should then fall in proportion to Γ, to leading order.

In the example, the largest difference in s_3d found for |ε| ≤ 4 is 0.16, in units of the direct 3d emission at the same energy. With V_k and d_φ halved, so that Γ is four times smaller, it is 0.04. The program tests this decrease. An error of 0.16 is modest beside the peak of 3.5. It is the largest error over the range and does not apply at the minimum. Because all V_k and d_k share one energy dependence, β and η do not change with energy. Hence s_3d never falls below 1 − η = 0.22, and where ε = −βq it is at most 1 − η + η(1−β)² = 0.23. The minimum stays between these values, and the ratio of about 16 between maximum and minimum changes little when the parameters are taken at each energy.

With parameters taken at ω = 1.811 Ha, where the constant-parameter curve has its maximum, the direct 3d cross section is 2.48 Mb and the resonant one 8.95 Mb. Their ratio is 3.60, slightly above the constant-parameter value of 3.54. The absorption cross section there is 9.77 Mb. The loss rate of the ground state in a weak driving field, computed without the derived amplitudes, gives the same value to this precision. The complex amplitudes M_j are also tested against the late-time photoelectron amplitudes of a discretized Hamiltonian, and differ from them by at most 5×10⁻⁶ e a₀ Ha^(−1/2) over the energies compared.

**10. Where the description fails**

One discrete state was assumed. For n ≤ 8 the configuration 3p⁵3dⁿ⁺¹ has many multiplet levels; for n = 9 it has only the spin–orbit pair of the 3p hole. Two levels with couplings V_k and V′_k can interfere in the summed 3d yield when the sum of V_k V′_k over the 3d channels, or over all channels, is not zero. The effect can be large when their spacing is comparable with Γ. A sum of independent Fano profiles is then not justified, and a matrix of discrete states must replace the single denominator.

The derivation also leaves out coupling between different continua and fields strong enough to deplete the ground state within the lifetime 1/Γ. If the couplings vary sharply within the width, as they can near a threshold, a curve with constant parameters is not adequate. Radiative decay of φ has been left out. Finally, V_k, d_k and d_φ were inputs here: predicting them for a real atom or solid requires computed wave functions for the ground state, the discrete state and the continua.

Output of the numerical check

Results of the run:

```
Discrete energy E_phi: 1.800 Ha
3d ionization threshold: 0.300 Ha
Upper end of continuum: 6.300 Ha; shape scale: 1.500 Ha
V (f, p, other): 0.080 0.020 0.030 Ha^(1/2)
d (f, p, other): 0.400 -0.100 0.000 e a0 Ha^(-1/2)
Discrete dipole d_phi: 0.200 e a0
Shape function at resonance: 0.99999
Level shift F: -0.00194 Ha
Resonance energy: 1.79806 Ha = 48.928 eV
Width Gamma: 0.04838 Ha = 1.316 eV
Lifetime 1/Gamma: 20.67 atomic units of time
Dressed dipole D: 0.19243 e a0
Sum of V*d at resonance: 0.03000 e a0
q from d_phi alone: 2.1221
q from continuum part: -0.0803
q total: 2.0417
beta: 0.8831; eta: 0.7785; rho2: 0.6875
A: 2.2648; B: 3.6062; R: 4.2584
3d maximum: 3.5393 at eps = 0.5528
3d minimum: 0.2239 at eps = -1.8089
Ratio maximum/minimum: 15.80
Pure Fano maximum 1+q^2: 5.1687
Photon energy at max: 1.81143 Ha = 49.292 eV
Photon energy at min: 1.75430 Ha = 47.737 eV
3d electron energy at max: 1.51143 Ha
Profiles: eps, 3d emission, other, absorption (direct 3d = 1)
   -8   0.6816   0.0064   0.6880
   -4   0.4431   0.0244   0.4675
   -2   0.2296   0.0831   0.3127
   -1   0.4778   0.2077   0.6855
    0   2.7633   0.4154   3.1786
    1   3.2854   0.2077   3.4931
    2   2.4757   0.0831   2.5588
    4   1.7643   0.0244   1.7888
    8   1.3727   0.0064   1.3791
Cross sections at photon energy of max, local parameters:
  direct 3d: 2.483 Mb
  resonant 3d: 8.946 Mb
  absorption, formula: 9.769 Mb
  absorption, driven ground state: 9.770 Mb
Continuum levels per channel: 480; spacing: 0.0125 Ha
Propagation time: 470 atomic units of time
Largest amplitude error: 4.7e-06 e a0 Ha^(-1/2)
Largest profile error, three channels: 4.4e-05
Largest profile error, one channel: 4.7e-04
Constant-parameter error, |eps|<=4: 0.1620
Same with V and d_phi halved: 0.0385
ALL CHECKS PASSED
```
